# Coherent Strain in a Competing Phase and Dilute Impurity Solubility: verification in Python

```python
"""Coherent strain in a competing phase and the solubility of an impurity.

Result under test: if an impurity I in a host BX is limited by a phase I_pX_q
that can form only coherently, the ceiling of mu_I rises by w = W/p (W: strain
energy per formula unit) and the dilute site fraction x rises by exp(w/kT).
For a cubic phase on (001), w = M f^2 v, M = C11 + C12 - 2 C12^2/C11, with
f the misfit strain and v the relaxed volume per impurity atom.
Units: eV, nm, GPa, K; 1 GPa nm = 1 J/m^2. Energies are referred to elements.
Material parameters are rough round values in the regime of Gd in GaAs.
"""
import itertools
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import linprog, minimize_scalar

KB = k_joule / charge                 # eV/K
EV = 1e-18 / charge                   # eV per GPa nm^3

# ---------- inputs ----------
T = 800.0
a_host, a_phase = 0.565, 0.586        # nm
C11, C12 = 200.0, 25.0                # GPa
C44 = C12                             # central-force crystal
g_host, g_phase = -0.80, -3.20        # eV per formula unit
e_sub = -1.65                         # eV, I replaces B in the host
G_relax = 0.80                        # J/m^2, full dislocation network
c_interface = 0.10                    # J/m^2, coherent interface
kT = KB * T

# ---------- derived formulas ----------
f = (a_host - a_phase) / a_phase
v = a_phase**3 / 4
M001 = C11 + C12 - 2 * C12**2 / C11
M111 = 6 * C44 * (C11 + 2 * C12) / (C11 + 2 * C12 + 4 * C44)
w = M001 * f**2 * v * EV
w111 = M111 * f**2 * v * EV
D_rel = e_sub + g_host - g_phase
D_coh = D_rel - w
x_rel, x_coh = np.exp(-D_rel / kT), np.exp(-D_coh / kT)
gain = np.exp(w / kT)

# ---------- test: atomistic rocksalt crystal with Morse bonds ----------
d = a_phase / 2
near = np.array([s * np.eye(3)[i] for i in range(3) for s in (1, -1)]) * d
second = np.array([u for u in itertools.product((-1, 0, 1), repeat=3)
                   if np.dot(u, u) == 2]) * d
k_near, k_second = (C11 - 2 * C12) * d, C12 * d


def crystal_energy(F, steep=4.0):
    """Energy per formula unit (GPa nm^3) under deformation gradient F.

    steep is the Morse exponent times the bond length. Each formula unit owns
    6 near bonds and 12 second-neighbour bonds.
    """
    total = 0.0
    for bonds, stiffness in ((near, k_near), (second, k_second)):
        r0 = np.linalg.norm(bonds[0])
        alpha = steep / r0
        r = np.linalg.norm(bonds @ F.T, axis=1)
        total += np.sum(stiffness / (2 * alpha**2)
                        * np.expm1(-alpha * (r - r0))**2)
    return total


def curvature(strain, step=1e-4):
    plus = crystal_energy(np.eye(3) + step * strain)
    minus = crystal_energy(np.eye(3) - step * strain)
    return (plus + minus) / step**2 / v


c11_num = curvature(np.diag([1.0, 0, 0]))
c12_num = curvature(np.diag([1.0, 1.0, 0])) / 2 - c11_num
shear = np.zeros((3, 3))
shear[0, 1] = shear[1, 0] = 0.5
c44_num = curvature(shear)
assert np.allclose([c11_num, c12_num, c44_num], [C11, C12, C44], rtol=1e-4)


def coherent(misfit, normal, steep=4.0):
    """Minimum energy and normal strain at fixed in-plane strain."""
    n = np.array(normal, float)
    n /= np.linalg.norm(n)
    P = np.outer(n, n)

    def energy(t):
        F = (1 + misfit) * (np.eye(3) - P) + (1 + t * abs(misfit)) * P
        return crystal_energy(F, steep)
    best = minimize_scalar(energy, bounds=(-2, 2), method="bounded",
                           options={"xatol": 1e-9})
    return best.fun, best.x * abs(misfit)


small = 1e-3
for normal, modulus in (((0, 0, 1), M001), ((1, 1, 1), M111)):
    up, down = coherent(small, normal), coherent(-small, normal)
    mean_energy = (up[0] + down[0]) / 2        # cancels the cubic term
    assert abs(mean_energy / (modulus * small**2 * v) - 1) < 2e-4
    if normal == (0, 0, 1):
        slope = (up[1] - down[1]) / (2 * small)
        assert abs(slope + 2 * C12 / C11) < 1e-3
w_morse = {s: coherent(f, (0, 0, 1), s)[0] * EV for s in (3.0, 4.0, 5.0)}
w111_morse = coherent(f, (1, 1, 1))[0] * EV
e_normal = -2 * C12 / C11 * f


# ---------- test: phase limits by linear programming ----------
def mu_ceiling(mu_X, phases):
    """Largest mu_I; phases is a list of (p, q, free energy)."""
    A = [[0, q, p] for p, q, _ in phases]
    b = [g for _, _, g in phases]
    res = linprog([0, 0, -1], A_ub=A, b_ub=b, A_eq=[[1, 1, 0]],
                  b_eq=[g_host],
                  bounds=[(None, 0), (mu_X, mu_X), (None, 0)])
    assert res.success
    return res.x[2]


ceilings = {}
for label, mu_X in (("As-rich", 0.0), ("Ga-rich", g_host)):
    relaxed = mu_ceiling(mu_X, [(1, 1, g_phase)])
    strained = mu_ceiling(mu_X, [(1, 1, g_phase + w)])
    both = mu_ceiling(mu_X, [(1, 1, g_phase), (1, 1, g_phase + w)])
    ceilings[label] = (relaxed, strained)
    assert abs(strained - relaxed - w) < 1e-7
    assert abs(both - relaxed) < 1e-7          # relaxed phase removes gain
    D_here = e_sub - strained + (g_host - mu_X)
    assert abs(D_here - D_coh) < 1e-7          # independent of mu_X
W23, g23, mu23 = 0.10, -6.80, -0.40            # a model 2:3 phase
rise23 = (mu_ceiling(mu23, [(2, 3, g23 + W23)])
          - mu_ceiling(mu23, [(2, 3, g23)]))
assert abs(rise23 - W23 / 2) < 1e-7
assert abs(mu_ceiling(0.0, [(1, 1, g_phase + 5.0)])) < 1e-7  # metal cap


# ---------- test: explicit sum over dissolved atoms ----------
def summed_fraction(p, q, g_formula, mu_X, N_B=20_000_000, N_I=20_000):
    """Site fraction from all distributions of N_I atoms, host and phase."""
    j = np.arange(1, N_I + 1)
    log_ways = np.concatenate(([0.0], np.cumsum(np.log((N_B + j) / j))))
    n = np.arange(0, N_I + 1, p)
    formulas = (N_I - n) / p
    omega = (n * (g_host + e_sub) + formulas * g_formula
             - mu_X * (n + q * formulas))      # constant host part dropped
    log_weight = log_ways[n] - omega / kT
    weight = np.exp(log_weight - log_weight.max())
    mean_n = np.sum(n * weight) / np.sum(weight)
    return mean_n / (N_B + mean_n)


x_sum_rel = summed_fraction(1, 1, g_phase, -0.3)
x_sum_coh = summed_fraction(1, 1, g_phase + w, -0.3)
assert abs(x_sum_rel / x_rel - 1) < 1e-5
assert abs(x_sum_coh / x_coh - 1) < 1e-5
ratio23 = (summed_fraction(2, 3, g23 + W23, mu23)
           / summed_fraction(2, 3, g23, mu23))
assert abs(ratio23 / np.exp(W23 / 2 / kT) - 1) < 1e-5

# ---------- test: partial relaxation by misfit dislocations ----------
u_strain = M001 * f**2                         # GPa = J/m^2 per nm
h_c = G_relax / (2 * u_strain)


def layer_energy(h):
    """Least energy per area (J/m^2) over the removed misfit fraction."""
    res = minimize_scalar(lambda z: u_strain * (1 - z)**2 * h + G_relax * z,
                          bounds=(0, 1), method="bounded",
                          options={"xatol": 1e-10})
    return res.fun


h_thin = 1.2
assert h_thin < h_c
assert abs(layer_energy(h_thin) / (u_strain * h_thin) - 1) < 1e-6
relaxation = []
for h in (3.0, 10.0):
    s = h_c / h
    spread, thicken = w * s * (2 - s), w * s**2
    assert abs(layer_energy(h) / h * v * EV / spread - 1) < 1e-6
    rate = (layer_energy(h + 0.01) - layer_energy(h - 0.01)) / 0.02
    assert abs(rate * v * EV / thicken - 1) < 1e-3
    relaxation.append((h, spread, thicken))

# ---------- size of neglected effects ----------
d_alpha, dT = 2e-6, 500.0                      # rough excess expansion
f_hot = (1 + f) / (1 + d_alpha * dT) - 1
w_hot = w * (f_hot / f)**2
w_soft = 0.9 * w                               # rough 10 % softening
interface_shift = c_interface * v / h_thin * EV
pair_energy = 0.10                             # eV, rough magnitude
pair_shift = 12 * pair_energy * x_coh / kT
sites = 4 / (a_host * 1e-7)**3                 # cm^-3

# ---------- output ----------
print(f"Temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"Lattice constants: host {a_host:.3f} nm, phase {a_phase:.3f} nm")
print(f"C11 = {C11:.0f} GPa, C12 = C44 = {C12:.0f} GPa")
print(f"Formation energies: host {g_host:.2f} eV, phase {g_phase:.2f} eV")
print(f"Substitution energy e_s = {e_sub:.2f} eV")
print(f"Misfit strain f = {100*f:.3f} %, normal strain {100*e_normal:.3f} %")
print(f"Volume per impurity atom v = {v:.5f} nm^3")
print(f"Modulus M(001) = {M001:.2f} GPa, M(111) = {M111:.2f} GPa")
print(f"Strain energy density = {u_strain:.4f} GPa")
print(f"Strain energy per impurity w(001) = {w:.4f} eV")
for label, (lo, hi) in ceilings.items():
    print(f"mu_Gd ceiling, {label}: relaxed {lo:.4f}, coherent {hi:.4f} eV")
print(f"Dissolution energy: relaxed {D_rel:.4f}, coherent {D_coh:.4f} eV")
print(f"Enhancement exp(w/kT) = {gain:.3f}")
print(f"Site fraction: relaxed {x_rel:.3e}, coherent {x_coh:.3e}")
print(f"From explicit sum: {x_sum_rel:.3e}, {x_sum_coh:.3e}")
print(f"Cation site density = {sites:.3e} cm^-3")
print(f"Solubility: relaxed {x_rel*sites:.2e}, "
      f"coherent {x_coh*sites:.2e} cm^-3")
for temp in (700.0, 900.0):
    b = 1 / (KB * temp)
    print(f"At {temp:.0f} K: relaxed {sites*np.exp(-D_rel*b):.2e}, coherent "
          f"{sites*np.exp(-D_coh*b):.2e} cm^-3, ratio {np.exp(w*b):.3f}")
print(f"Model 2:3 phase: W = {W23:.2f} eV per formula, "
      f"mu rise {rise23:.4f} eV, summed ratio {ratio23:.4f}")
print(f"Morse crystal constants: C11 {c11_num:.2f}, C12 {c12_num:.2f}, "
      f"C44 {c44_num:.2f} GPa")
for s, value in w_morse.items():
    print(f"Anharmonic w(001), Morse steepness {s:.0f}: {value:.4f} eV, "
          f"enhancement {np.exp(value/kT):.3f}")
print(f"(111) layer: harmonic w {w111:.4f} eV, enhancement "
      f"{np.exp(w111/kT):.3f}; anharmonic w {w111_morse:.4f} eV")
print(f"Excess expansion {d_alpha:.0e} /K over {dT:.0f} K: "
      f"f = {100*f_hot:.3f} %, w = {w_hot:.4f} eV, "
      f"enhancement {np.exp(w_hot/kT):.3f}")
print(f"10 % elastic softening: w = {w_soft:.4f} eV, "
      f"enhancement {np.exp(w_soft/kT):.3f}")
print(f"Coherent interface {c_interface:.2f} J/m^2 at {h_thin:.1f} nm: "
      f"+{interface_shift:.4f} eV, extra factor "
      f"{np.exp(interface_shift/kT):.3f}")
print(f"Pair energy {pair_energy:.2f} eV, 12 neighbours: "
      f"relative change of x about {pair_shift:.1e}")
print(f"Full relaxation cost G = {G_relax:.2f} J/m^2, h_c = {h_c:.3f} nm")
for h, spread, thicken in relaxation:
    print(f"h = {h:.0f} nm: spreading {spread:.4f} eV (factor "
          f"{np.exp(spread/kT):.3f}), thickening {thicken:.4f} eV (factor "
          f"{np.exp(thicken/kT):.3f})")
print("OK")
```

It prints:

```
Temperature 800 K, kT = 0.06894 eV
Lattice constants: host 0.565 nm, phase 0.586 nm
C11 = 200 GPa, C12 = C44 = 25 GPa
Formation energies: host -0.80 eV, phase -3.20 eV
Substitution energy e_s = -1.65 eV
Misfit strain f = -3.584 %, normal strain 0.896 %
Volume per impurity atom v = 0.05031 nm^3
Modulus M(001) = 218.75 GPa, M(111) = 107.14 GPa
Strain energy density = 0.2809 GPa
Strain energy per impurity w(001) = 0.0882 eV
mu_Gd ceiling, As-rich: relaxed -3.2000, coherent -3.1118 eV
mu_Gd ceiling, Ga-rich: relaxed -2.4000, coherent -2.3118 eV
Dissolution energy: relaxed 0.7500, coherent 0.6618 eV
Enhancement exp(w/kT) = 3.595
Site fraction: relaxed 1.885e-05, coherent 6.775e-05
From explicit sum: 1.885e-05, 6.775e-05
Cation site density = 2.218e+22 cm^-3
Solubility: relaxed 4.18e+17, coherent 1.50e+18 cm^-3
At 700 K: relaxed 8.83e+16, coherent 3.81e+17 cm^-3, ratio 4.316
At 900 K: relaxed 1.40e+18, coherent 4.37e+18 cm^-3, ratio 3.119
Model 2:3 phase: W = 0.10 eV per formula, mu rise 0.0500 eV, summed ratio 2.0653
Morse crystal constants: C11 200.00, C12 25.00, C44 25.00 GPa
Anharmonic w(001), Morse steepness 3: 0.0974 eV, enhancement 4.107
Anharmonic w(001), Morse steepness 4: 0.1008 eV, enhancement 4.315
Anharmonic w(001), Morse steepness 5: 0.1043 eV, enhancement 4.542
(111) layer: harmonic w 0.0432 eV, enhancement 1.871; anharmonic w 0.0473 eV
Excess expansion 2e-06 /K over 500 K: f = -3.680 %, w = 0.0930 eV, enhancement 3.854
10 % elastic softening: w = 0.0794 eV, enhancement 3.163
Coherent interface 0.10 J/m^2 at 1.2 nm: +0.0262 eV, extra factor 1.462
Pair energy 0.10 eV, 12 neighbours: relative change of x about 1.2e-03
Full relaxation cost G = 0.80 J/m^2, h_c = 1.424 nm
h = 3 nm: spreading 0.0639 eV (factor 2.525), thickening 0.0199 eV (factor 1.334)
h = 10 nm: spreading 0.0233 eV (factor 1.403), thickening 0.0018 eV (factor 1.026)
OK
```
